# Landau–Teller relaxation of harmonic oscillators: margin comments

**The result.** Molecules of H₂, modelled as harmonic oscillators, are diluted among H atoms of number density $n$ in a discharge. The gas temperature is $T$, and $k_{10}$ is the rate coefficient for quenching $v=1$ to $v=0$ by an H atom. The mean vibrational energy per molecule, $E$, then obeys

$$\frac{dE}{dt}=\frac{E_{\rm eq}(T)-E}{\tau},\qquad \frac1\tau=n\,k_{10}\left(1-e^{-\theta/T}\right),$$

for every initial distribution over the levels that has a finite mean energy. The comments below supply the premises and the missing steps.

## Before either derivation

**1. "Let $E$ be the vibrational energy."** The levels are $v=0,1,2,\dots$ without an upper end, spaced by $\hbar\omega=k_B\theta$. The fraction of molecules in level $v$ is $x_v(t)$, with $\sum_v x_v(0)=1$. Energy is counted from $v=0$, so

$$E=k_B\theta\,m,\qquad m=\sum_{v}v\,x_v .$$

Counting from the potential minimum adds $\hbar\omega/2$ to both $E$ and $E_{\rm eq}$. The difference $E_{\rm eq}-E$ and the derivative $dE/dt$ stay the same.

**2. "The quenching rate grows as $v$."** Let the collision couple to the oscillator through a term $-\xi F$. Here $\xi$ is the displacement in units of $\sqrt{\hbar/\mu\omega}$, with $\mu$ the reduced mass of the oscillator, and $F$ acts on the relative motion of atom and molecule. Let the rest of the interaction be independent of $v$, exclude exchange of atoms between the partners, and take first order in the coupling. Each transition rate is then a product of two factors. One is

$$|\langle v-1|\xi|v\rangle|^2=\frac v2 ,$$

and all other elements of $\xi$ between different levels vanish, apart from those with $v$ and $v-1$ interchanged. The other factor belongs to the relative motion, which takes up the energy $\hbar\omega$. Equal spacing makes this second factor the same for every $v$. Hence

$$k_{v\to v-1}=v\,k_{10}.$$

**3. "Detailed balance gives the upward rates."** The upward rates are needed while the vibration is out of equilibrium, so the vibrational populations must not enter the argument. They do not. Let the relative motion be Maxwellian at $T$. A downward step takes it from energy $\varepsilon$ to $\varepsilon+\hbar\omega$; the reverse step takes it from $\varepsilon+\hbar\omega$ to $\varepsilon$. The squared matrix elements are equal, and the Boltzmann weights of the starting states differ by the factor

$$q=e^{-\hbar\omega/k_BT}=e^{-\theta/T}.$$

Summing over $\varepsilon$ gives

$$k_{v-1\to v}=q\,k_{v\to v-1}=q\,v\,k_{10}.$$

The temperature in $q$ is that of the relative motion. If rotation takes part in the collision, the same argument holds when rotation is also in equilibrium at $T$ and its levels do not depend on $v$.

**4. "Write the master equation."** Put $\kappa=n\,k_{10}$. Level $v$ is fed from above and below, and drained in both directions:

$$\frac{dx_v}{dt}=\kappa\left[(v+1)x_{v+1}-v\,x_v\right]+\kappa q\left[v\,x_{v-1}-(v+1)x_v\right].$$

For $v=0$ the term with $x_{-1}$ carries the factor zero. Other processes that change $x_v$ are left out: electron impact, exchange of quanta between molecules, dissociation, recombination and wall collisions.

**5. "The equilibrium energy is Planck's."** The Boltzmann populations are $(1-q)q^v$. Their mean is

$$m_{\rm eq}=(1-q)\sum_{v}v\,q^v=\frac{q}{1-q},\qquad E_{\rm eq}=\frac{k_B\theta}{e^{\theta/T}-1}.$$

## First derivation: counting the flux between levels

**6. "Multiply by $v$ and sum."** The sum is easier to control when the master equation is written with fluxes. The net upward flux from $v-1$ to $v$ is

$$J_v=\kappa v\,(q\,x_{v-1}-x_v),\qquad J_0=0,$$

and the master equation becomes $dx_v/dt=J_v-J_{v+1}$. Multiply by $v$ and add the levels up to some $V$. Each $J_v$ with $1\le v\le V$ occurs twice, with the factors $v$ and $-(v-1)$, so that

$$\sum_{v=0}^{V}v\,\frac{dx_v}{dt}=\sum_{v=1}^{V}J_v-V J_{V+1}.$$

Each upward step raises the number of quanta by one, which is why the fluxes enter with weight one.

**7. "The boundary term vanishes."** This needs a premise. Suppose that $\sum_v v^2x_v$ converges uniformly over the time interval considered, and that $\kappa$ is bounded there. The boundary term satisfies

$$|VJ_{V+1}|\le\kappa V(V+1)(x_V+x_{V+1}),$$

and the right side tends to zero uniformly as $V\to\infty$. The sum of the $J_v$ also converges uniformly, because it contains only first powers of $v$. The series for $m$ may therefore be differentiated term by term:

$$\frac{dm}{dt}=\sum_{v=1}^{\infty}J_v .$$

**8. "Hence the equation closes."** Shift the index in the upward part:

$$\sum_{v=1}^{\infty}v\,x_{v-1}=\sum_{u=0}^{\infty}(u+1)x_u=m+1 .$$

This step uses $\sum_u x_u=1$ at time $t$. The normalisation persists because $\sum_{v=0}^{V}dx_v/dt=-J_{V+1}$ tends to zero uniformly under the premise of comment 7. The downward part is $\sum_v v\,x_v=m$. Together,

$$\frac{dm}{dt}=\kappa\left[q(m+1)-m\right]=\kappa\left[q-(1-q)m\right]=\kappa(1-q)\,(m_{\rm eq}-m).$$

No second moment is left on the right side, because both rates are linear in $v$. Multiplication by $k_B\theta$ gives the result, with $1/\tau=\kappa(1-q)$.

**9. "Where the minus sign in $1-q$ comes from."** Quenching removes quanta at the rate $\kappa m$. Excitation adds them at the rate $\kappa q(m+1)$. The part $\kappa qm$ of the gain is proportional to $m$ and offsets a fraction $q$ of the loss. The remaining part, $\kappa q$, does not depend on the distribution.

## Second derivation: solving for the whole distribution

This route starts again from the master equation of comment 4. It finds all the populations first and reads the energy from them, without the moment equation. Here $n$, $k_{10}$ and $T$ are constant in time.

**10. "Introduce the generating function."** Define

$$G(z,t)=\sum_{v=0}^{\infty}x_v(t)\,z^v,\qquad 0\le z<1 .$$

The populations lie between 0 and 1, so $|dx_v/dt|\le4\kappa(v+1)$. The series may then be differentiated term by term in $z$ and in $t$ for $z<1$, whatever the moments of the distribution. The four sums in the master equation are

$$\sum_v(v+1)x_{v+1}z^v=G_z,\qquad \sum_v v\,x_vz^v=zG_z,$$

$$\sum_v v\,x_{v-1}z^v=z(G+zG_z),\qquad \sum_v(v+1)x_vz^v=G+zG_z,$$

where subscripts $z$ and $t$ on $G$ denote partial derivatives. Collecting them gives

$$G_t=\kappa(1-z)\left[(1-qz)G_z-qG\right].$$

**11. "Solve by characteristics."** Follow a point $\zeta(t')$ that moves according to

$$\frac{d\zeta}{dt'}=-\kappa(1-\zeta)(1-q\zeta)$$

and reaches $z$ at time $t$. Along this path

$$\frac{d}{dt'}\left[(1-q\zeta)\,G(\zeta,t')\right]=(1-q\zeta)\left(G_t+\frac{d\zeta}{dt'}G_z\right)-q\frac{d\zeta}{dt'}G=0 ,$$

as insertion of the equations for $G_t$ and $d\zeta/dt'$ shows. The product $(1-q\zeta)G$ therefore keeps its initial value.

**12. "Find the starting point."** The ratio $w=(1-\zeta)/(1-q\zeta)$ makes the motion linear:

$$\frac{dw}{dt'}=-\frac{1-q}{(1-q\zeta)^2}\,\frac{d\zeta}{dt'}=\kappa(1-q)\,w .$$

With $s=e^{-\kappa(1-q)t}$, the value of $w$ at time zero is $s(1-z)/(1-qz)$. Solving for $\zeta$ gives the starting point

$$z_0=\frac{1-qz-s(1-z)}{D},\qquad D=1-qz-qs(1-z).$$

For $0\le z<1$ it satisfies $0\le z_0<1$, so the initial series is used where it converges.

**13. "Write down the solution."** Since $1-qz_0=(1-q)(1-qz)/D$, conservation of $(1-q\zeta)G$ yields

$$G(z,t)=\frac{1-q}{D}\,G(z_0,0).$$

This determines every population at every later time from the initial ones.

**14. "Read off the mean."** Let $z\to1$ from below. Then $D\to1-q$ and $z_0\to1$, so $G\to1$ and the normalisation is preserved. The first derivatives have the limits

$$\frac{\partial}{\partial z}\frac{1-q}{D}\to\frac{q(1-s)}{1-q},\qquad \frac{\partial z_0}{\partial z}\to s .$$

All terms of the series for $G_z$ are non-negative, so its limit is the mean $m$, at time zero as well as at time $t$. The product rule gives

$$m(t)=m_{\rm eq}(1-s)+m(0)\,s .$$

Because $ds/dt=-\kappa(1-q)s$, differentiation gives

$$\frac{dm}{dt}=\kappa(1-q)\,(m_{\rm eq}-m),$$

and multiplication by $k_B\theta$ again produces the energy equation.

## What each route assumes

**15. Shared premises.** Both routes use an unbounded ladder of equally spaced levels, single-quantum steps with rates proportional to the upper level's $v$, detailed balance at the temperature of the relative motion, and no other process acting on the populations.

**16. The flux route** also assumes that the second moment converges uniformly over the time interval. It does not need constant conditions. If $n(t)$ and $T(t)$ are prescribed and the relative motion is Maxwellian at $T(t)$ at each instant, the same steps give

$$\frac{dE}{dt}=\frac{E_{\rm eq}(T(t))-E}{\tau(t)} .$$

**17. The generating-function route** assumes constant $n$, $k_{10}$ and $T$, since $q$ and $\kappa$ were held fixed in the solution. About the initial distribution it assumes only that $m(0)$ is finite. If $m(0)$ is infinite, comment 14 shows that $m(t)$ is infinite at every later time, and the energy equation has no content.

## Consequences

**18. "Any initial distribution" concerns the energy, not the populations.** Compare two preparations with the same mean $m(0)=1$. In A, all molecules are in $v=1$. In B, three quarters are in $v=0$ and one quarter in $v=4$. Their energies agree at all times. Their ground-level populations follow from $G(0,t)$ with $y=(1-s)/(1-qs)$:

$$x_0^{A}=\frac{1-q}{1-qs}\,y,\qquad x_0^{B}=\frac{1-q}{1-qs}\,\frac{3+y^4}{4}.$$

The difference $x_0^B-x_0^A$ is proportional to $3+y^4-4y=(1-y)^2(y^2+2y+3)$, which is positive at every finite time.

**19. Numbers for a model discharge.** Take an assumed characteristic temperature $\theta$ of 6000 K and an assumed $k_{10}$ of 10⁻¹² cm³/s. The prescribed conditions are a gas temperature of 2000 K and an H-atom density of 10¹⁵ cm⁻³. Then $q$ is 0.0498, the relaxation time $\tau$ is 1.05 ms, and $E_{\rm eq}$ is 27.1 meV per molecule. Omitting the factor $1-q$ would give 1.00 ms for the relaxation time. The two preparations of comment 18 evolve as follows.

| $t/\tau$ | $m$, both | $x_0$, A | $x_0$, B |
|---|---|---|---|
| 0 | 1 | 0 | 3/4 |
| 1/2 | 0.627 | 0.398 | 0.741 |
| 1 | 0.401 | 0.623 | 0.768 |
| 2 | 0.181 | 0.833 | 0.855 |

**20. A Boltzmann distribution keeps its form.** Let the initial populations be $(1-p)p^v$ with $0\le p<1$, so that $G(z,0)=(1-p)/(1-pz)$. Insertion in the solution gives $G(z,t)=(1-r)/(1-rz)$ with

$$r(t)=\frac{q(1-p)+s(p-q)}{1-p+s(p-q)} .$$

The populations are again geometric, with ratio $r$. For $r>0$, a vibrational temperature $T_v$ is defined at each time by $r=e^{-\theta/T_v}$. The energy equation itself does not require $T_v$ to exist.

**21. Cutting the ladder adds a term.** Let $N$ be the highest level and forbid steps above it. The sum over fluxes now ends at $v=N$, and the index shift of comment 8 leaves out the molecules in the top level:

$$\frac{dm}{dt}=\kappa(1-q)(m_{\rm eq}-m)-\kappa q(N+1)x_N ,$$

where $m_{\rm eq}=q/(1-q)$ still denotes the mean of the unbounded ladder. The equation no longer closes in $m$ for $N\ge2$, since $x_N$ is not fixed by $m$. For $N=1$ it does close, because $x_1=m$:

$$\frac{dm}{dt}=\kappa q-\kappa(1+q)m .$$

A two-level molecule thus relaxes at the rate $\kappa(1+q)$, and the unbounded oscillator at $\kappa(1-q)$. The sign in front of $q$ records whether excited molecules can climb further.